# Patterson superposition and the minimum function

## The terms of the statement

**The structure.** A unit cell holds $N\ge3$ point atoms at distinct fractional positions $r_1,\dots,r_N$, which form the set $X$. Positions are vectors taken modulo lattice translations, and $\equiv$ means equal up to such a translation. Atom $j$ has a real weight $Z_j>0$, its scattering amplitude, taken to be independent of angle. Scattering is kinematic: for a vector $h$ of integer indices the structure factor and intensity are

$$F(h)=\sum_j Z_j e^{2\pi i h\cdot r_j},\qquad I(h)=|F(h)|^2 .$$

**What the minimum is taken of.** Write $u_{mj}=r_j-r_m$ for the vector from atom $m$ to atom $j$. Let $\Delta(r)$ be 1 for $r\equiv0$ and 0 otherwise. Multiplying out the intensity gives

$$I(h)=\sum_r P(r)e^{2\pi i h\cdot r},\qquad P(r)=\sum_{m,j}Z_mZ_j\,\Delta(r-u_{mj}). \tag{1}$$

The Patterson function $P$ is thus a finite list of peak weights. The points where it is positive form the vector set $V$. Exchanging $m$ and $j$ shows that $P(-r)=P(r)$, and the terms with $m=j$ give $P(0)=\sigma=\sum_jZ_j^2$.

**"Single weight."** The multiplicity of a vector is the number of ordered pairs of atoms that produce it. A single-weight vector has multiplicity one, whatever the height of its peak.

**"Barring coincidences."** This phrase stands for the following premise.

> **(C)** If two sums of three atomic positions agree modulo the lattice, they contain the same atoms, up to order. An atom may be repeated within a sum.

Cancelling the atoms common to both sums gives an equivalent form: no relation $\sum_jc_jr_j\equiv0$ holds with integers $c_j$, not all zero, that obey $\sum_jc_j=0$ and $\sum_j|c_j|\le6$. Adding one atom to both sides shows that (C) covers sums of two positions as well.

**The claim.** Put $u=u_{12}$ and define

$$M(r)=\min[P(r),P(r-u)],\qquad M_3(r)=\min[M(r),P(r-v)],$$

$$A=X-r_1,\qquad B=r_2-X=u-A .$$

The set $A$ is the structure with atom 1 at the origin. The map $r\mapsto u-r$ is inversion through $u/2$, so $B$ is the inverse of $A$ through that point. The claim has three parts.

1. $V$ is the union of $N$ shifted images of $X$.
2. Under (C), the peaks of $M$ are the $2N-2$ points of $A\cup B$.
3. Under (C), if $v$ is a peak of $M$ other than $0$ and $u$, the peaks of $M_3$ are the $N$ points of the image, $A$ or $B$, that contains $v$.

## First route: the table of differences

**Where the images come from.** Enter $u_{mj}$ in row $m$ and column $j$ of a square table. Row $m$ is $A_m=X-r_m$, the structure seen from atom $m$. Column $j$ is $B_j=r_j-X$, an inverted structure. The table holds every vector, so

$$V=\bigcup_mA_m=\bigcup_jB_j .$$

This proves part 1. The $N$ inverted images add no peaks, since they are the same table read by columns.

**How the images overlap.** Suppose $u_{mj}\equiv u_{np}$ with $m\ne j$. Then $r_j+r_n\equiv r_p+r_m$, and (C) forces $j=p$ and $m=n$. Each non-zero vector therefore stands once in the table, with $P(u_{mj})=Z_mZ_j$. Every row and every column contains the origin, on the diagonal. Hence, for $m\ne n$ and any $j$,

$$A_m\cap A_n=B_m\cap B_n=\{0\},\qquad A_m\cap B_j=\{0,u_{mj}\}. \tag{2}$$

**Why two images survive.** Since $P\ge0$, the minimum is positive where both of its arguments are, that is, on $V\cap(V+u)$. The shift carries one row onto another and one column onto another:

$$A_2+u=X-r_1=A_1,\qquad B_1+u=r_2-X=B_2 .$$

So $A=A_1$ and $B=B_2$ lie in both $V$ and $V+u$. This step makes no use of (C).

**Why nothing else survives.** Let $r$ be a peak of $M$. Then $r\equiv r_j-r_m$ and $r-u\equiv r_p-r_n$ for some four labels. Eliminating $r$ gives

$$r_j+r_n+r_1\equiv r_m+r_p+r_2 .$$

This is the step that calls for sums of three. By (C) the label 1 must occur on the right, so $m=1$ or $p=1$. If $m=1$, then $r\equiv r_j-r_1$ lies in $A$. If $p=1$, then $r\equiv u+r_1-r_n=r_2-r_n$ lies in $B$. By (2) the two images share the points $0$ and $u$, which leaves $2N-2$ distinct peaks. This proves part 2.

**The heights.** At $r=u_{1j}$ the shifted map is read at $r-u=u_{2j}$. At $r=u_{j2}$ it is read at $u_{j1}$. Using $\sigma>Z_1Z_2$ for the two shared points,

$$M(u_{1j})=M(u_{j2})=Z_j\min(Z_1,Z_2)\quad(j\ge3),\qquad M(0)=M(u)=Z_1Z_2 . \tag{3}$$

If $Z_1=Z_2$, every peak is $Z_1$ times the weight of its atom. The shared points are not doubled, although they belong to both images.

**Why the heights cannot separate the images.** The evenness of $P$ gives

$$M(u-r)=\min[P(u-r),P(-r)]=M(r).$$

The map $M$ has a centre of symmetry at $u/2$ whether or not the crystal has one.

**The second shift.** A peak $v$ of $M$ other than $0$ and $u$ involves a third atom, which we label 3. Either $v=u_{13}$, in $A$, or $v=u_{32}$, in $B$. The function $M_3$ is positive where the two minimum functions built on $u$ and on $v$ are both positive. Part 2 applies to each, and (2) gives

$$v=u_{13}:\quad(A_1\cup B_2)\cap(A_1\cup B_3)=A_1\cup(B_2\cap B_3)=A,$$

$$v=u_{32}:\quad(A_1\cup B_2)\cap(A_3\cup B_2)=B_2\cup(A_1\cap A_3)=B .$$

This proves part 3. For $v=u_{13}$ the three maps are read at $u_{1j}$, $u_{2j}$ and $u_{3j}$. The height of atom $j$ is then $Z_j$ times the least of those weights $Z_1,Z_2,Z_3$ that belong to atoms other than $j$.

**Which further vector will do.** It is not enough that $v$ be a different single-weight vector. For $N\ge4$ take $v=u_{34}$, which shares no atom with $u$. Then (2) gives

$$(A_1\cup B_2)\cap(A_3\cup B_4)=\{0,\,u_{14},\,u_{32}\},$$

three points and no complete image. The two vectors must share their starting atom or their end atom. Choosing $v$ among the peaks of $M$ ensures this without any knowledge of the labels.

## Second route: averages over reciprocal space

**The images as a factorisation.** The intensity can be written

$$I(h)=\sum_mZ_m\,e^{-2\pi i h\cdot r_m}F(h).$$

By the shift theorem, term $m$ is the transform of the structure displaced by $-r_m$ and scaled by $Z_m$. All the weights are positive, so none cancels, and $V$ is the union of these $N$ images. This is part 1.

**Reading a weight from the intensities.** Let $\langle\cdot\rangle$ be the mean over integer vectors $k$ with all components between $-K$ and $K$, in the limit $K\to\infty$. For one component and a non-integer $x$, the geometric series gives

$$\frac1{2K+1}\sum_{k=-K}^{K}e^{2\pi ikx}=\frac{\sin[(2K+1)\pi x]}{(2K+1)\sin\pi x}\to0 ,$$

while for integer $x$ the mean is 1. Hence $\langle e^{2\pi ik\cdot r}\rangle=\Delta(r)$, and (1) inverts to

$$P(r)=\langle I(k)\,e^{-2\pi ik\cdot r}\rangle . \tag{4}$$

The same inversion shows that any finite sum of such exponentials determines its points and their weights.

**A product in place of the minimum.** For non-negative numbers, the minimum and the product are positive together. So $Q(r)=P(r)P(r-u)$ has the same peak positions as $M$. Insert (4) for the shifted factor and sum over $r$ with (1). The transform of $Q$ is

$$G_2(h)=\sum_rQ(r)e^{2\pi ih\cdot r}=\langle I(k)\,e^{2\pi ik\cdot u}\,I(h-k)\rangle . \tag{5}$$

The right side is built from the intensities and $u$. The task is to evaluate it and read off the points.

**The phases as independent variables.** Put $z_j=e^{2\pi ik\cdot r_j}$ and $a_j=e^{2\pi ih\cdot r_j}$, and let a bar denote complex conjugation. A monomial $\prod_jz_j^{c_j}$ has the mean $\Delta(\sum_jc_jr_j)$. Each monomial below contains equally many factors $z$ and $\bar z$, at most three of each. By (C) its mean is 1 if all the $c_j$ vanish and 0 otherwise.

Integrating each $z_j$ independently around the unit circle gives the same values. We may therefore treat the $z_j$ as independent uniform phases, whose monomials are orthonormal. A first result is

$$P(u_{mj})=\langle I(k)\,z_m\bar z_j\rangle=\begin{cases}Z_mZ_j,&m\ne j,\\ \sigma,&m=j.\end{cases} \tag{6}$$

**The mean as a scalar product.** We have $I(k)I(h-k)=|W|^2$, where

$$W=F(k)\overline{F(h-k)}=\sum_{m\le j}w_{mj}z_mz_j ,$$

$$w_{jj}=Z_j^2\bar a_j,\qquad w_{mj}=w_{jm}=Z_mZ_j(\bar a_m+\bar a_j)\quad(m\ne j).$$

Since $e^{2\pi ik\cdot u}=\bar z_1z_2$, equation (5) is the scalar product of $W\bar z_1$ with $W\bar z_2$. Terms of $W\bar z_1$ that contain $z_1^{-1}$ have no partner in $W\bar z_2$, and terms of $W\bar z_2$ that contain $z_2^{-1}$ have none in $W\bar z_1$. What remains of the two functions is $\sum_jw_{1j}z_j$ and $\sum_jw_{2j}z_j$. Parseval's theorem gives

$$G_2=\sum_jw_{1j}\bar w_{2j}.$$

The terms $j=1$ and $j=2$ are $Z_1Z_2Z_j^2(1+\bar a_1a_2)$. Each term with $j\ge3$ is

$$Z_1Z_2Z_j^2(\bar a_1+\bar a_j)(a_2+a_j)=Z_1Z_2Z_j^2(1+\bar a_1a_2+\bar a_1a_j+a_2\bar a_j).$$

Adding them,

$$G_2(h)=Z_1Z_2\Big[\sigma(1+\bar a_1a_2)+\sum_{j\ge3}Z_j^2(\bar a_1a_j+a_2\bar a_j)\Big]. \tag{7}$$

**Reading off the peaks.** The terms $1$ and $\bar a_1a_2$ are peaks at $0$ and $u$. The terms $\bar a_1a_j$ are peaks at $r_j-r_1$, which complete $A$. The terms $a_2\bar a_j$ are peaks at $r_2-r_j$, which complete $B$. These $2N-2$ monomials are different, so by (C) their points are distinct. This is part 2, and (6) evaluated at these points returns the heights (3).

**The double image in the phases.** With the midpoint $r_0=r_1+u/2$, equation (7) becomes

$$G_2(h)=2Z_1Z_2\,e^{\pi ih\cdot u}\Big[\sigma\cos(\pi h\cdot u)+\sum_{j\ge3}Z_j^2\cos\big(2\pi h\cdot(r_j-r_0)\big)\Big]. \tag{8}$$

The bracket is real. One shift thus fixes each atom's displacement from the midpoint up to its sign.

**The second shift.** Take $v=u_{13}$. The product $Q(r)P(r-v)$ has the same peak positions as $M_3$. The steps that led to (5) give its transform,

$$G_3(h)=\langle I(k)\,z_3\bar z_1\,G_2(h-k)\rangle .$$

Changing $h$ to $h-k$ in (7) replaces each $a_j$ by $a_j\bar z_j$. Four kinds of term arise, with $j\ge3$:

| Term of (7) | Factor multiplying $I(k)$ | Mean with $I(k)$ |
|---|---|---|
| $1$ | $z_3\bar z_1$ | $Z_1Z_3$ |
| $\bar a_1a_2$ | $z_3\bar z_2$ | $Z_2Z_3$ |
| $\bar a_1a_j$ | $z_3\bar z_j$ | $\sigma$ for $j=3$, otherwise $Z_3Z_j$ |
| $a_2\bar a_j$ | $z_3z_j\bar z_1\bar z_2$ | $0$ |

The first three means follow from (6). The last vanishes because each term of $I(k)$ has one $z$ and one $\bar z$, which cannot cancel two of each. The inverted image drops out:

$$G_3(h)=Z_1Z_2Z_3\,\bar a_1\Big[\sigma\sum_{j\le3}Z_ja_j+\sum_{j\ge4}Z_j^3a_j\Big]. \tag{9}$$

This is the structure factor of the single image $A$, with altered positive weights.

For $v=u_{32}$, apply (9) to the inverted structure, labelled so that $r_1'=-r_2$, $r_2'=-r_1$ and $r_j'=-r_j$ for $j\ge3$. It has the same intensities and the same $u$, and it obeys (C). Its vector $r_3'-r_1'$ is $v$, and its image seen from $r_1'$ is $B$. This completes part 3.

**What has been recovered.** With $v=u_{13}$, equation (6) restores the true weights:

$$Z_1^2=\frac{P(u)P(v)}{P(v-u)},\qquad Z_j=\frac{P(u_{1j})}{Z_1}\quad(j\ne1).$$

For equal weights $Z$ we have $\sigma=NZ^2$, and (9) can be solved for the structure factor itself:

$$F(h)\,e^{-2\pi ih\cdot r_1}=\frac{G_3(h)}{Z^5}-(N-1)Z\big(1+e^{2\pi ih\cdot u}+e^{2\pi ih\cdot v}\big).$$

The origin and the hand remain open. A translation multiplies $F$ by a phase factor and an inversion conjugates it, and neither changes $I$.

## What each route assumes

**Common ground.** Both routes use kinematic intensities, point atoms with real weights, and (C). Both obtain the positions of the peaks of a minimum from an intersection, which requires $P\ge0$.

**The first route: (C) excludes, positivity includes.** This route starts from the resolved peaks of $P$. It needs (C) to exclude extra peaks and to fix counts and heights. The survival of $A$ and $B$ rests on positivity alone. If $u$ has multiplicity $\mu$, each pair with $u_{pq}\equiv u$ contributes $A_p$ and $B_q$, so that $M$ contains $2\mu$ images, some of which may coincide.

Survival also extends to atoms that share a non-negative profile. Each peak then has a shape $\gamma\ge0$, the periodic autocorrelation of that profile, and $P_\gamma(r)=\sum_{m,j}Z_mZ_j\gamma(r-u_{mj})$. Keep row 1 in $P_\gamma(r)$ and row 2 in $P_\gamma(r-u)$, and drop the other non-negative terms:

$$\min[P_\gamma(r),P_\gamma(r-u)]\ge\min(Z_1,Z_2)\sum_jZ_j\,\gamma(r-u_{1j}).$$

Columns 2 and 1 give the same bound with $u_{j2}$ in place of $u_{1j}$.

**The second route: all indices, but either sign.** This route uses the intensities at all indices, through the limit $K\to\infty$. It invokes (C) at the outset, to make the phases independent, and obtains survival and exclusion in one calculation.

The algebra behind (7) and (9) makes no use of the signs of the weights. For non-zero real weights of either sign, the products therefore keep their peak positions. The minimum does not. If $Z_3<0<Z_1$, then $M(u_{31})\le Z_1Z_3<0$, although $u_{31}$ lies in neither $A$ nor $B$.

**(C) asks for more than single weights.** Put three equal atoms at $0$, $d$ and $3d$, where none of $d,2d,\dots,7d$ is a lattice vector. The vectors $\pm d,\pm2d,\pm3d$ are all single. With $u=d$, the set $A\cup B$ is $\{-2d,0,d,3d\}$, but $M$ also has peaks at $-d$ and $2d$. The coincidence responsible is $3r_2\equiv2r_1+r_3$.

**A centre of symmetry breaks (C).** Put the origin at the centre, and let $j'$ be the partner of atom $j$. Then $r_j+r_{j'}\equiv0$ for every $j$, and for $N\ge3$ at least two different pairs have this sum. The survival argument still applies, now with $B_q=X+r_q=A_{q'}$. The pairs $(p,q)$ and $(q',p')$ give the same vector, so a single-weight vector must have $q=p'$. For such a vector the two surviving images coincide.

## Two model cells

**A silicide projection that obeys (C).** Neither route depends on the number of coordinates, so take a model silicide projected on one axis. Positions are counted in assumed steps of 1/50 of the period. Atoms 1 and 2 are Fe, at the assumed positions 0 and 9. Atoms 3 and 4 are Si, at the assumed positions 17 and 36. The assumed weights are the atomic numbers, 26 and 14.

Different triples of these positions have different sums modulo the period, so (C) holds. Superposition on the Fe–Fe vector leaves 6 peaks:

| Point | Position | $M$ | $M_3$, $v=u_{13}$ | $M_3$, $v=u_{32}$ |
|---|---|---|---|---|
| $0$ | 0 | 676 | 364 | 364 |
| $u$ | 9 | 676 | 364 | 364 |
| $u_{13}$ | 17 | 364 | 364 | 0 |
| $u_{14}$ | 36 | 364 | 196 | 0 |
| $u_{32}$ | 42 | 364 | 0 | 364 |
| $u_{42}$ | 23 | 364 | 0 | 196 |

The last two columns are $A$ and $B$. Here $I(k)$ is periodic in $k$, so the mean in (5) is an average over 50 consecutive indices. At $h=2$ it gives $|G_2|$ = 7.22 × 10⁵, and the closed form (8) gives 7.22 × 10⁵.

**A marcasite-type cell that breaks (C).** Define a model FeS₂ cell by

$$t=(\tfrac12,\tfrac12,\tfrac12),\qquad s=(x,y,0),\qquad s'=(x,-y,0),$$

with Fe at $0$ and $t$, and S at $\pm s$ and $t\pm s'$. Assume $x$ = 0.2 and $y$ = 0.38, with the weights $f$ = 26 for Fe and $g$ = 16 for S.

A relation $\alpha s+\beta s'\equiv0$ with integer coefficients requires $(\alpha+\beta)x$ and $(\alpha-\beta)y$ to be integers. For $|\alpha|+|\beta|\le6$, the assumed $y$ forces $\alpha=\beta$, and the assumed $x$ then forces $\alpha=0$. The points below can therefore be compared by their coefficients, with $2t\equiv0$. The vector set is:

| Vectors | Multiplicity of each | Weight of each |
|---|---|---|
| $0$ | 6 | $2f^2+4g^2$ = 2376 |
| $t$ | 2 | $2f^2$ = 1352 |
| $\pm s,\ \pm s',\ t\pm s,\ t\pm s'$ | 2 | $2fg$ = 832 |
| $t\pm(s+s'),\ t\pm(s-s')$ | 2 | $2g^2$ = 512 |
| $\pm2s,\ \pm2s'$ | 1 | $g^2$ = 256 |

**The Fe–Fe vector is double.** Since $t\equiv-t$, both orders of the Fe pair produce it. Its four images coincide in pairs, because $X=-X$ gives $A_1=B_1=X$ and $A_2=B_2=X+t$.

The points $r$ for which $r-t$ is also in $V$ are those of the first three rows of the table. So $M$ has 10 peaks, which form $X\cup(X+t)$, each with $2f$ times the weight of its atom. The second image, $X+t=t-X$, is still the inverse of the first through $t/2$.

**A second shift leaves a false peak.** Take $v=s$, an Fe–S peak of $M$. All six points of $X$ survive. The points $\pm s'$ and $t-s$ are removed, because $\pm s'-s$ and $t-2s$ are not in $V$.

The point $t+s$ stays, because subtracting $s$ leads to the Fe–Fe peak. It belongs both to $X+t$ and to $X+s$, the second image of the double vector $s$. Its height in $M_3$ is 832, equal to that of the Fe peaks. A further shift by $-s$ removes it, since $t+2s$ is not in $V$, and leaves $X$.

**The single-weight vector needs one shift.** The S–S vector $2s$ joins two atoms related by the centre of symmetry. By the table, $r$ and $r-2s$ both lie in $V$ for

$$r=0,\quad s,\quad 2s,\quad t+s,\quad t+s+s',\quad t+s-s' .$$

These six points are $X+s$, a single image of the model with the sulfur atom at $-s$ moved to the origin.